# Self-limited oxygen-vacancy formation beneath a high-work-function gate: verification in Python

```python
"""
Oxygen vacancies beside a high-work-function gate: result under test.

A vacancy that gives two electrons to the gate costs
    G0 = E0 - 2*(Phi - I) - e^2/(eps*d),
and a density N of them makes the dipole step Delta = 8*pi*e^2*N*d/eps.
Equilibrium: G0 + 2*Delta + kT*ln(N/(Ns-N)) = 0;  Phi_eff = Phi - Delta.

Phi: gate work function; I: mean depth of the two-electron vacancy level
below local vacuum; E0: neutral creation free energy for the chosen oxygen
reservoir; d: gate-to-vacancy distance; eps: oxide permittivity;
Ns: areal density of oxygen sites. Gaussian e^2 is in eV nm.
Energies are in eV, lengths in nm, areal densities in nm^-2.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, simpson
from scipy.optimize import brentq
from scipy.special import gammaln, lambertw, expit

E2 = sc.e / (4 * math.pi * sc.epsilon_0) * 1e9
KB = sc.k / sc.e

# Rough typical parameters of a high-k / metal-gate stack on Si
PHI, CHI, DEPTH, E0 = 5.0, 2.4, 1.3, 1.7
LEVEL = CHI + DEPTH
EPS, D, T_OX = 20.0, 1.5, 3.0
EPS_IL, T_IL = 3.9, 1.0
NS, TEMP = 10.0, 1000.0
KT = KB * TEMP
PHI_SI = 4.6            # Si Fermi level near midgap during the anneal
SCREEN = 0.05           # screening length in the gate metal
MASS, ATTEMPT = 0.2, 1e13
BREAKDOWN = 5.0         # MV/cm
SIO2_UNITS = 22.0       # formula units per nm^3


def first_cost(phi, e0=E0, eps=EPS, d=D):
    return e0 - 2 * (phi - LEVEL) - E2 / (eps * d)


def step(n, eps=EPS, d=D):
    return 8 * math.pi * E2 * n * d / eps


def density(phi, e0=E0, eps=EPS, d=D, d_drop=None, share=0.0):
    """Equilibrium density; share is the fraction of the gate-Si drop."""
    d_drop = d if d_drop is None else d_drop
    g0 = first_cost(phi, e0, eps, d)

    def balance(log_n):
        n = math.exp(log_n)
        delta = step(n, eps, d_drop)
        local = delta + share * (phi - delta - PHI_SI)
        return g0 + 2 * local + KT * (log_n - math.log(NS - n))
    return math.exp(brentq(balance, -80, math.log(NS) - 1e-10, xtol=1e-13))


# Electron counting: fill the lowest levels of gate plus vacancy
def counted_gain(phi, level, spacing=1e-4):
    gate = -phi + spacing * np.arange(-3000, 30001)
    filled = 3001
    separate = 2 * gate[:filled].sum() - 2 * level
    together = np.sort(np.append(gate, -level))
    return separate - 2 * together[:filled + 1].sum()


for trial_level in (3.7, 4.5, 5.3):
    expected = 2 * max(PHI - trial_level, 0)
    assert abs(counted_gain(PHI, trial_level) - expected) < 5e-4

# Image energy from the charge induced on the gate surface
induced = quad(lambda r: -D * r / (r * r + D * D)**2, 0, np.inf)[0]
image_energy = 0.5 * 4 * E2 / EPS * induced
assert abs(image_energy + E2 / (EPS * D)) < 1e-8

# Plane integral of the pair interaction with images
pair_area = quad(lambda r: 2 * math.pi * (1 - r / math.hypot(r, 2 * D)),
                 0, np.inf)[0]
assert abs(pair_area - 4 * math.pi * D) < 1e-5

N = density(PHI)
DELTA = step(N)
PHI_EFF = PHI - DELTA
THETA = N / NS


# Fields in the layered stack from Gauss's law and the total potential drop
def layer_fields(n, drop):
    matrix = [[-EPS, EPS, 0], [0, -EPS, EPS_IL], [-D, -(T_OX - D), -T_IL]]
    return np.linalg.solve(matrix, [8 * math.pi * E2 * n, 0, drop])


assert abs(layer_fields(N, DELTA)[2]) < 1e-10
SHARE = (D / EPS) / (T_OX / EPS + T_IL / EPS_IL)
sheet_potential = -layer_fields(N, PHI - PHI_SI)[0] * D
assert abs(sheet_potential - DELTA - SHARE * (PHI_EFF - PHI_SI)) < 1e-10

# Equilibrium density from an explicit sum over vacancy numbers
sites = 40000
area = sites / NS
count = np.arange(0, 6001)
log_weight = (gammaln(sites + 1) - gammaln(count + 1)
              - gammaln(sites - count + 1)
              - (count * first_cost(PHI)
                 + 0.5 * count**2 * 4 * E2 / EPS * pair_area / area) / KT)
weight = np.exp(log_weight - log_weight.max())
n_sum = (count * weight).sum() / weight.sum() / area
assert abs(n_sum / N - 1) < 1e-3

# Dilute closed form: omitted site filling shifts 2*Delta by less than kT*theta
argument = 2 * step(NS) / KT * math.exp(-first_cost(PHI) / KT)
DELTA_W = 0.5 * KT * lambertw(argument).real
assert 0 < DELTA_W - DELTA < KT * THETA


# Sensitivity to gate and reservoir by finite differences
def slope_formula(phi):
    n = density(phi)
    return KT / (KT + 2 * step(n) * (1 - n / NS))


h = 1e-4
for phi in (4.0, 4.4, 5.0, 5.2):
    d_phi = (step(density(phi + h)) - step(density(phi - h))) / (2 * h)
    d_e0 = (step(density(phi, E0 + h)) - step(density(phi, E0 - h))) / (2 * h)
    assert abs(1 - d_phi - slope_formula(phi)) < 1e-5
    assert abs(d_e0 + 0.5 * d_phi) < 1e-5

# Pinned work function and ionization gain, against the explicit sum
entropy_sum = KT * math.log((NS - n_sum) / n_sum)
pinned = LEVEL + E0 / 2 - E2 / (2 * EPS * D) - entropy_sum / 2
assert abs(PHI - step(n_sum) - pinned) < 1e-3
ION_GAIN = 2 * (PHI_EFF - LEVEL) + E2 / (EPS * D)
assert abs(ION_GAIN - (E0 - entropy_sum)) < 1e-3
assert ION_GAIN > 0

# Discrete charges: periodic pair table including all image charges
SIDE = 24
A_SITE = NS**-0.5
CELL = SIDE * A_SITE


def pair_table(d, cutoff=120.0):
    reach = int(math.ceil(cutoff / CELL)) + 1
    x = A_SITE * np.arange(SIDE)
    table = np.zeros((SIDE, SIDE))
    for i in range(-reach, reach + 1):
        for j in range(-reach, reach + 1):
            r2 = (x[:, None] + i * CELL)**2 + (x[None, :] + j * CELL)**2
            use = (r2 > 1e-12) & (r2 < cutoff**2)
            safe = np.where(use, r2, 1.0)
            table += np.where(use, safe**-0.5 - (safe + 4 * d * d)**-0.5, 0)
    tail = 2 * math.pi * (math.hypot(cutoff, 2 * d) - cutoff) / CELL**2
    return table + tail


TABLE = pair_table(D)
beta_half = (mp.zeta(0.5, 0.25) - mp.zeta(0.5, 0.75)) / 2
lattice_constant = float(4 * mp.zeta(0.5) * beta_half)
lattice_sum = 4 * math.pi * D * NS + lattice_constant / A_SITE + 1 / (2 * D)
assert abs(TABLE.sum() - lattice_sum) < 0.02


def monte_carlo(phi, table, eps, d, seed, steps=1000000):
    """Grand-canonical lattice gas; returns density and standard error."""
    rng = np.random.default_rng(seed)
    w = 4 * E2 / eps * table
    tiled = np.tile(w, (2, 2))
    base = first_cost(phi, E0, eps, d) + 0.5 * w[0, 0]
    xs = rng.integers(0, SIDE, steps).tolist()
    ys = rng.integers(0, SIDE, steps).tolist()
    limits = (-KT * np.log(1 - rng.random(steps))).tolist()
    field = np.zeros((SIDE, SIDE))
    occupied = [[False] * SIDE for _ in range(SIDE)]
    number = 0
    blocks = [0] * 20
    burn = steps // 5
    block_size = (steps - burn) // 20
    for s in range(steps):
        i, j = xs[s], ys[s]
        full = occupied[i][j]
        if full:
            change = -(base + field[i, j] - w[0, 0])
        else:
            change = base + field[i, j]
        if change < limits[s]:
            patch = tiled[SIDE - i:2 * SIDE - i, SIDE - j:2 * SIDE - j]
            if full:
                field -= patch
                number -= 1
            else:
                field += patch
                number += 1
            occupied[i][j] = not full
        if s >= burn:
            blocks[(s - burn) // block_size] += number
    means = np.array(blocks) / block_size / CELL**2
    return means.mean(), means.std(ddof=1) / math.sqrt(20)


# Weak coupling at the same eps/d ratio: averaged potential should suffice
EPS_WEAK, D_WEAK = 200.0, 15.0
n_weak, err_weak = monte_carlo(PHI, pair_table(D_WEAK), EPS_WEAK, D_WEAK, 1)
n_weak_mf = density(PHI, E0, EPS_WEAK, D_WEAK)
assert abs(n_weak / n_weak_mf - 1) < 0.03

N_MC, ERR_MC = monte_carlo(PHI, TABLE, EPS, D, 2)
assert N_MC > N + 3 * ERR_MC
eff_low = 4.8 - step(monte_carlo(4.8, TABLE, EPS, D, 3)[0])
eff_high = 5.2 - step(monte_carlo(5.2, TABLE, EPS, D, 4)[0])
SLOPE_MC = (eff_high - eff_low) / 0.4
assert abs(SLOPE_MC) < 0.25

# Vacancies free to occupy all depths from X0 to the far side of the oxide
X0 = 0.5
N_VOLUME = NS**1.5


def volume_density(x, u):
    cost = E0 - 2 * (PHI - LEVEL) - E2 / (EPS * x) + 2 * u
    return N_VOLUME * expit(-cost / KT)


def depth_profile(u_end, points=None):
    def rhs(x, y):
        return [y[1], -8 * math.pi * E2 / EPS * volume_density(x, y[0])]
    return solve_ivp(rhs, (T_OX, X0), [u_end, 0.0], method="LSODA",
                     t_eval=points, rtol=1e-9, atol=1e-10)


def gate_mismatch(u_end):
    y = depth_profile(u_end).y[:, -1]
    return y[0] - X0 * y[1]


DROP_DEPTH = brentq(gate_mismatch, 0.05, 3.0, xtol=1e-9)
profile = depth_profile(DROP_DEPTH, np.linspace(T_OX, X0, 4001))
x_up = profile.t[::-1]
n_up = volume_density(x_up, profile.y[0][::-1])
moment_drop = 8 * math.pi * E2 / EPS * simpson(x_up * n_up, x=x_up)
assert abs(moment_drop / DROP_DEPTH - 1) < 1e-3
N_DEPTH = simpson(n_up, x=x_up)

# Other neglected effects
n_short = density(PHI, share=SHARE)
d_screen = D + EPS * SCREEN
n_screen = density(PHI, d_drop=d_screen)
contrast = (EPS - EPS_IL) / (EPS + EPS_IL)
image_il = contrast * E2 / (EPS * (T_OX - D))
neutral_ratio = math.exp(-ION_GAIN / KT)
single_ratio = 2 * math.exp(-(PHI_EFF - LEVEL + 0.75 * E2 / (EPS * D)) / KT)
barrier = DEPTH + DELTA
kappa = math.sqrt(2 * MASS * sc.m_e * barrier * sc.e) / sc.hbar * 1e-9
tunnel_time = math.exp(2 * kappa * D) / ATTEMPT
n_oxid = density(PHI, E0 + 0.6)

print(f"e^2 = {E2:.4f} eV nm; kT at {TEMP:.0f} K = {KT:.4f} eV")
print(f"Gate work function {PHI:.2f} eV; level depth I {LEVEL:.2f} eV")
print(f"Oxide affinity {CHI:.2f} eV; level below band edge {DEPTH:.2f} eV")
print(f"Neutral creation free energy E0 = {E0:.2f} eV")
print(f"Oxide: eps {EPS:.0f}, thickness {T_OX:.1f} nm, plane at {D:.1f} nm")
print(f"Interlayer: eps {EPS_IL:.1f}, thickness {T_IL:.1f} nm")
print(f"Site density Ns = {NS:.1f} nm^-2 = {NS*1e14:.1e} cm^-2")
print(f"Gain from two-electron transfer = {2*(PHI-LEVEL):.3f} eV")
print(f"Image energy of first vacancy = {image_energy:.4f} eV")
print(f"First charged vacancy cost G0 = {first_cost(PHI):.4f} eV")
print(f"Equilibrium density N = {N:.4f} nm^-2 = {N*1e14:.3e} cm^-2")
print(f"Same from sum over vacancy numbers = {n_sum:.4f} nm^-2")
print(f"Site fraction emptied = {100*THETA:.2f} %")
print(f"Dipole step Delta = {DELTA:.4f} eV; Lambert form {DELTA_W:.4f} eV")
print(f"Effective work function = {PHI_EFF:.4f} eV")
print(f"Cost of next vacancy without entropy = "
      f"{first_cost(PHI)+2*DELTA:.4f} eV")
print(f"Entropy term kT ln((Ns-N)/N) = {KT*math.log((NS-N)/N):.4f} eV")
print(f"I + E0/2 = {LEVEL+E0/2:.4f} eV")
print(f"Gain on ionizing an existing vacancy = {ION_GAIN:.4f} eV")
for phi in (4.0, 4.4, 4.8, 5.0, 5.2):
    n = density(phi)
    print(f"Gate {phi:.1f} eV: N {n:.3e} nm^-2, Delta {step(n):.4f} eV, "
          f"Phi_eff {phi-step(n):.4f} eV, slope {slope_formula(phi):.4f}")
print(f"E0 raised by 0.60 eV: N {n_oxid:.4f} nm^-2, "
      f"Phi_eff {PHI-step(n_oxid):.4f} eV")
print(f"SiO2 grown from released oxygen = {N/2/SIO2_UNITS:.5f} nm "
      f"(at {SIO2_UNITS:.0f} units/nm^3)")
print(f"Weak-coupling test: Monte Carlo {n_weak:.4f} +/- {err_weak:.4f}, "
      f"averaged {n_weak_mf:.4f} nm^-2")
print(f"Discrete charges: N = {N_MC:.4f} +/- {ERR_MC:.4f} nm^-2")
print(f"Discrete charges: Delta {step(N_MC):.4f} eV, "
      f"Phi_eff {PHI-step(N_MC):.4f} eV")
print(f"Discrete charges: N change {100*(N_MC/N-1):.1f} %")
print(f"Discrete charges: Phi_eff at gate 4.8 eV = {eff_low:.4f} eV")
print(f"Discrete charges: Phi_eff at gate 5.2 eV = {eff_high:.4f} eV")
print(f"Discrete charges: mean slope 4.8-5.2 eV = {SLOPE_MC:.3f}")
print(f"Depth spread from {X0:.1f} nm: N {N_DEPTH:.4f} nm^-2, "
      f"Phi_eff {PHI-DROP_DEPTH:.4f} eV")
print(f"Gate joined to Si (Fermi depth {PHI_SI:.1f} eV): "
      f"N {n_short:.4f} nm^-2, Phi_eff {PHI-step(n_short):.4f} eV")
print(f"Gate screening {SCREEN:.2f} nm: N {n_screen:.4f} nm^-2, "
      f"Phi_eff {PHI-step(n_screen, d=d_screen):.4f} eV")
print(f"Image energy from interlayer = {image_il:.4f} eV")
print(f"Neutral / doubly charged ratio = {neutral_ratio:.2e}")
print(f"Singly / doubly charged ratio, equal levels = {single_ratio:.2e}")
print(f"Gate-side oxide field at flat band = {10*DELTA/D:.2f} MV/cm "
      f"(rough breakdown {BREAKDOWN:.0f} MV/cm)")
print(f"Tunnelling: mass {MASS:.1f} m, barrier {barrier:.3f} eV, "
      f"attempts {ATTEMPT:.0e} /s")
print(f"Tunnelling time to gate = {tunnel_time:.1e} s")
print("ALL CHECKS PASSED")
```

Running it gives:

```
e^2 = 1.4400 eV nm; kT at 1000 K = 0.0862 eV
Gate work function 5.00 eV; level depth I 3.70 eV
Oxide affinity 2.40 eV; level below band edge 1.30 eV
Neutral creation free energy E0 = 1.70 eV
Oxide: eps 20, thickness 3.0 nm, plane at 1.5 nm
Interlayer: eps 3.9, thickness 1.0 nm
Site density Ns = 10.0 nm^-2 = 1.0e+15 cm^-2
Gain from two-electron transfer = 2.600 eV
Image energy of first vacancy = -0.0480 eV
First charged vacancy cost G0 = -0.9480 eV
Equilibrium density N = 0.2339 nm^-2 = 2.339e+13 cm^-2
Same from sum over vacancy numbers = 0.2339 nm^-2
Site fraction emptied = 2.34 %
Dipole step Delta = 0.6348 eV; Lambert form 0.6357 eV
Effective work function = 4.3652 eV
Cost of next vacancy without entropy = 0.3216 eV
Entropy term kT ln((Ns-N)/N) = 0.3216 eV
I + E0/2 = 4.5500 eV
Gain on ionizing an existing vacancy = 1.3784 eV
Gate 4.0 eV: N 4.975e-05 nm^-2, Delta 0.0001 eV, Phi_eff 3.9999 eV, slope 0.9969
Gate 4.4 eV: N 4.083e-02 nm^-2, Delta 0.1108 eV, Phi_eff 4.2892 eV, slope 0.2808
Gate 4.8 eV: N 1.658e-01 nm^-2, Delta 0.4499 eV, Phi_eff 4.3501 eV, slope 0.0887
Gate 5.0 eV: N 2.339e-01 nm^-2, Delta 0.6348 eV, Phi_eff 4.3652 eV, slope 0.0650
Gate 5.2 eV: N 3.033e-01 nm^-2, Delta 0.8233 eV, Phi_eff 4.3767 eV, slope 0.0512
E0 raised by 0.60 eV: N 0.1325 nm^-2, Phi_eff 4.6403 eV
SiO2 grown from released oxygen = 0.00532 nm (at 22 units/nm^3)
Weak-coupling test: Monte Carlo 0.2280 +/- 0.0002, averaged 0.2257 nm^-2
Discrete charges: N = 0.2859 +/- 0.0002 nm^-2
Discrete charges: Delta 0.7759 eV, Phi_eff 4.2241 eV
Discrete charges: N change 22.2 %
Discrete charges: Phi_eff at gate 4.8 eV = 4.2403 eV
Discrete charges: Phi_eff at gate 5.2 eV = 4.2085 eV
Discrete charges: mean slope 4.8-5.2 eV = -0.080
Depth spread from 0.5 nm: N 0.6258 nm^-2, Phi_eff 4.2037 eV
Gate joined to Si (Fermi depth 4.6 eV): N 0.2520 nm^-2, Phi_eff 4.3161 eV
Gate screening 0.05 nm: N 0.1450 nm^-2, Phi_eff 4.3442 eV
Image energy from interlayer = 0.0323 eV
Neutral / doubly charged ratio = 1.13e-07
Singly / doubly charged ratio, equal levels = 5.85e-04
Gate-side oxide field at flat band = 4.23 MV/cm (rough breakdown 5 MV/cm)
Tunnelling: mass 0.2 m, barrier 1.935 eV, attempts 1e+13 /s
Tunnelling time to gate = 1.4e-09 s
ALL CHECKS PASSED
```
